**Thermal damping of Friedel tails and coarse-grid interpolation errors**

The program tests the damping length L = ħv_F/(2πk_BT) and the resulting grid size N ≥ (2L/a) ln(1/δ), where v_F is the Fermi velocity, k_BT the Fermi-Dirac smearing, a the lattice spacing, N the number of q points per axis and δ the damping factor at distance Na/2. The model is a simple cubic free-electron metal with Gaussian ions and static random-phase screening. The program asserts that real-space and momentum-space forms of the bare response agree, and that the closed Fermi-Dirac and Gaussian damping laws hold within stated tolerances. It extracts decay lengths from computed force constants and couplings and asserts agreement with L within 8% at smearings of 0.1, 0.2 and 0.4 eV; the output shows agreement within about 0.5%. It also interpolates the longitudinal dynamical matrix along the cubic axis [100] from coarse grids and asserts that the errors and required grid sizes are consistent with the tail estimate. The actual errors are 0.20 to 0.70 of that estimate over the tested range. For an error along this axis of 10⁻³ of the largest matrix value, the required N falls from 36 at 0.1 eV to 22 at 0.2 eV and 12 at 0.4 eV.

## Numerical check

```python
"""Friedel tails of force constants and electron-phonon couplings in a metal.

Result under test: at electronic temperature T (energy units) the tails go as
  cos(2 kF R + phase) / (R^2 sinh(R/L)),   L = vF / (2 pi T),
so a coarse phonon grid of N points per axis, lattice spacing a, has its
leading interpolation error damped as exp(-N a / (2 L)).
Model: free electrons, static RPA screening, Gaussian ionic charges (width s,
charge Z), simple cubic lattice. Hartree atomic units inside; eV, angstrom out.
chi0: density response; K: radial force constant; g: radial coupling, i.e.
minus the radial derivative of the screened ionic potential.
"""
import numpy as np
from scipy.constants import physical_constants, k as k_boltz, e as e_charge
from scipy.special import erfc

HA = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
pi = np.pi
a, s, Z = 3.0 / BOHR, 0.3 / BOHR, 2
kF = (3 * pi**2 * Z / a**3) ** (1 / 3)
mu, vF = kF**2 / 2, kF


def length(T):
    return vF / (2 * pi * T)


def chi0_q(q, T):
    """Static response from its momentum integral, integrated by parts to a
    principal value; the half-shifted trapezoid rule converges exponentially."""
    shape = np.shape(q)
    q = np.maximum(np.abs(np.ravel(q)), 1e-4)
    h = 2 * pi * (pi * T / vF) / 32
    kmax = np.sqrt(2 * (mu + 38 * T))
    m = int(np.ceil(kmax / h)) + 2
    offsets = (np.arange(-m, m) + 0.5) * h
    out = np.empty_like(q)
    for i in range(0, len(q), 3000):
        x = q[i:i + 3000, None] / 2
        kk = np.mod(x, h) + offsets
        pressure = T * np.log1p(np.exp((mu - kk**2 / 2) / T))
        out[i:i + 3000] = h * np.sum(pressure / (kk - x), axis=1)
    return (out / (pi**2 * q)).reshape(shape)


def chi0_R(R, occupation, kmax, h):
    """Real-space response from an integral over real momenta."""
    kk = (np.arange(int(kmax / h) + 1) + 0.5) * h
    weight = kk * occupation(kk**2 / 2) * h
    return -(np.sin(2 * np.outer(R, kk)) @ weight) / (2 * pi**3 * R**2)


def envelope_R(R, T):
    return T / (2 * pi**2 * R**2 * np.sinh(R / length(T)))


# --- bare response: real space against momentum space, sums, closed form ---
T = 0.2 / HA
L = length(T)


def fermi(energy):
    return 1 / (1 + np.exp((energy - mu) / T))


kmax, hk = np.sqrt(2 * (mu + 38 * T)), 2 * pi * (pi * T / vF) / 90
nodes, weights = np.polynomial.legendre.leggauss(20)
edges = np.linspace(0, 25 * L, 121)
half = (edges[1] - edges[0]) / 2
Rg = (edges[:-1, None] + half * (1 + nodes)).ravel()
wg = np.tile(half * weights, 120)
chiRg = chi0_R(Rg, fermi, kmax, hk)
qtest = np.array([0.3, 1.0, 1.9, 2.2, 3.0]) * kF
transformed = np.array([4 * pi / q * np.sum(wg * Rg * np.sin(q * Rg) * chiRg)
                        for q in qtest])
direct = chi0_q(qtest, T)
err_transform = np.max(np.abs(transformed / direct - 1))
assert err_transform < 1e-5

Rt = np.linspace(1.0 * L, 4.0 * L, 60)
omega = (2 * np.arange(600) + 1) * pi * T
kn = np.sqrt(2 * (mu + 1j * omega))
matsubara = T / (pi * Rt)**2 * np.exp(2j * np.outer(Rt, kn)).sum(axis=1).real
real_axis = chi0_R(Rt, fermi, kmax, hk)
err_matsubara = np.max(np.abs(matsubara - real_axis) / envelope_R(Rt, T))
assert err_matsubara < 1e-6
closed = envelope_R(Rt, T) * np.cos(2 * kF * Rt)
err_closed = np.max(np.abs(closed - real_axis) / envelope_R(Rt, T))
# the closed form drops a phase R (pi T)^2 / kF^3, at most about 0.1 here
assert err_closed < 0.15

# --- Gaussian smearing changes the damping law ---
sigma = 0.2 / HA
Rs = np.linspace(60, 100, 81)
gauss = chi0_R(Rs, lambda en: 0.5 * erfc((en - mu) / sigma), 1.2, 0.0008)
env_g = vF / (4 * pi**3 * Rs**3) * np.exp(-(sigma * Rs / vF)**2)
err_gauss = np.max(np.abs(gauss - env_g * np.cos(2 * kF * Rs)) / env_g)
assert err_gauss < 0.08   # leading order in 1/(kF R)

# --- screened force constants and couplings in real space ---
q2 = 2 * kF
v2 = 4 * pi / q2**2
eps2 = 1 + 1 / (2 * pi * kF)
w2 = Z * v2 * np.exp(-(q2 * s)**2 / 2)


def damped_wave(y, step):
    """Decay length and wavevector from a two-term linear recurrence."""
    rows = np.column_stack([y[1:-1], y[:-2]])
    c = np.linalg.lstsq(rows, y[2:], rcond=None)[0]
    root = np.roots([1, -c[0], -c[1]])[0]
    return -step / np.log(abs(root)), abs(np.angle(root)) / step


def tails(T):
    L = length(T)
    dq = 2 * pi / (34 * L)
    q = np.arange(1, int(8.6 / s / dq)) * dq
    denom = q**2 - 4 * pi * chi0_q(q, T)
    pair_q = 4 * pi * Z**2 * np.exp(-(q * s)**2) / denom
    pot_q = -4 * pi * Z * np.exp(-(q * s)**2 / 2) / denom

    def to_R(fq, R):
        return dq / (2 * pi**2 * R) * (np.sin(np.outer(R, q)) @ (q * fq))

    step, d = 1.0, 0.05
    R = np.arange(4 * L, 7 * L, step)
    K = -(to_R(pair_q, R + d) - 2 * to_R(pair_q, R)
          + to_R(pair_q, R - d)) / d**2
    g = -(to_R(pot_q, R + d) - to_R(pot_q, R - d)) / (2 * d)
    env = envelope_R(R, T)
    ampK = np.sqrt(2 * np.mean((K / env)**2)) / (q2**2 * (w2 / eps2)**2)
    ampg = np.sqrt(2 * np.mean((g / env)**2)) / (q2 * w2 * v2 / eps2**2)
    return damped_wave(K * R**2, step), damped_wave(g * R**2, step), ampK, ampg


# --- longitudinal dynamical matrix along [100] and its interpolation ---
G = 2 * pi / a
nG = int(6.1 / s / G) + 1
gy, gz = np.meshgrid(np.arange(-nG, nG + 1), np.arange(-nG, nG + 1))
perp2, multiplicity = np.unique(gy**2 + gz**2, return_counts=True)


def dynamical(theta, T):
    """Reciprocal-lattice sum; theta = q a, and theta[0] must be zero."""
    qx = np.asarray(theta)[:, None] / a + G * np.arange(-nG, nG + 1)
    q = np.sqrt(qx[:, :, None]**2 + G**2 * perp2)
    keep = q * s < 6.1
    F = np.zeros_like(q)
    qk = q[keep]
    F[keep] = (4 * pi * Z**2 * np.exp(-(qk * s)**2)
               / (qk**2 - 4 * pi * chi0_q(qk, T)))
    total = np.einsum("ij,ijk,k->i", qx**2, F, multiplicity) / a**3
    return total - total[0]


ND = 240
theta = 2 * pi * np.arange(ND // 2 + 1) / ND
B = 4 * pi * Z**2 / a**2 * v2 * np.exp(-(q2 * s)**2) / eps2**2


def plane_tail(n, T, wave=True):
    """Predicted interplanar force constant, or its envelope."""
    X, total = n * a, 0.0
    for p2, mult in zip(perp2, multiplicity):
        if G**2 * p2 < q2**2:
            cosine = np.sqrt(1 - G**2 * p2 / q2**2)
            osc = -np.sin(q2 * cosine * X) if wave else 1.0
            total = total + (mult * cosine**2 * osc
                             / np.sinh(X / (length(T) * cosine)))
    return B * T / (2 * pi * kF * X) * total


def series(coef, th):
    n = np.arange(1, ND // 2)
    return coef[0] + 2 * np.cos(np.outer(th, n)) @ coef[1:ND // 2]


def grid_error(coef, exact, N):
    """Sample on N points, Fourier interpolate, return the largest error."""
    tj = 2 * pi * np.arange(N) / N
    m = np.arange(N // 2 + 1)
    b = np.cos(np.outer(m, tj)) @ series(coef, tj) / N
    b[1:-1] *= 2
    return np.max(np.abs(np.cos(np.outer(theta, m)) @ b - exact))


sizes = np.arange(4, 102, 2)
n_far = np.arange(1, 301)
results = []
for T_eV in (0.1, 0.2, 0.4):
    T = T_eV / HA
    L = length(T)
    (LK, qK), (Lg, qg), ampK, ampg = tails(T)
    assert abs(LK / L - 1) < 0.08 and abs(Lg / L - 1) < 0.08
    assert abs(qK / q2 - 1) < 0.02 and abs(qg / q2 - 1) < 0.02
    if T_eV < 0.3:   # amplitudes are leading order in T and 1/R
        assert abs(ampK - 1) < 0.15 and abs(ampg - 1) < 0.15
    C = dynamical(theta, T)
    coef = np.fft.rfft(np.concatenate([C, C[-2:0:-1]])).real / ND
    off_grid = dynamical([0.0, 1.0], T)[1]
    assert abs(series(coef, np.array([1.0]))[0] - off_grid) < 1e-8 * C.max()
    errors = np.array([grid_error(coef, C, N) for N in sizes])
    env = plane_tail(n_far, T, wave=False)
    bound = np.array([4 * env[N // 2:].sum() for N in sizes])
    use = (sizes >= 6) & (bound > 1e-7 * C.max())
    ratio = errors[use] / bound[use]
    assert ratio.max() < 1.2 and ratio.min() > 0.05
    need = []
    for tol in (1e-3, 1e-4):
        bad = np.nonzero(errors > tol * C.max())[0]
        measured = sizes[bad[-1] + 1] if len(bad) else sizes[0]
        predicted = sizes[np.nonzero(bound <= tol * C.max())[0][0]]
        assert measured <= predicted + 2 and predicted <= 2.5 * measured
        need += [measured, predicted]
    if T_eV == 0.1:
        n = np.arange(10, 26)
        err_plane = np.max(np.abs(coef[n] - plane_tail(n, T))
                           / plane_tail(n, T, wave=False))
        assert err_plane < 0.3   # phase corrections of order 1/L and 1/R
    if T_eV == 0.2:
        fit = (sizes >= 16) & (sizes <= 44)
        slope = np.polyfit(sizes[fit] * a / 2,
                           np.log(errors[fit] * (sizes[fit] + 2)), 1)[0]
        L_error = -1 / slope
        assert abs(L_error / L - 1) < 0.15
        sample = [(N, errors[sizes == N][0] / C.max(),
                   bound[sizes == N][0] / C.max()) for N in (8, 16, 24, 32)]
    results.append((T_eV, L, LK, Lg, ampK, ampg, C.max(), ratio, need))

# --- numbers for the text ---
print(f"lattice spacing a = {a*BOHR:.2f} angstrom; ion width = {s*BOHR:.2f} angstrom")
print(f"electrons per cell = {Z}; kF = {kF/BOHR:.4f} 1/angstrom")
print(f"Fermi energy = {mu*HA:.3f} eV; hbar vF = {vF*HA*BOHR:.3f} eV angstrom")
print(f"dielectric function at 2kF = {eps2:.4f}")
print(f"chi0: R-transform vs q-definition, max rel. diff = {err_transform:.1e}")
print(f"chi0: Matsubara vs real axis, diff/envelope = {err_matsubara:.1e}")
print(f"chi0: sinh law at 0.2 eV, R=L..4L, diff/envelope = {err_closed:.3f}")
print(f"Gaussian smearing 0.2 eV, R = {Rs[0]*BOHR:.1f}..{Rs[-1]*BOHR:.1f}"
      f" angstrom, diff/envelope = {err_gauss:.3f}")
for T_eV, L, LK, Lg, ampK, ampg, cmax, ratio, need in results:
    print(f"kBT = {T_eV:.1f} eV: L = {L*BOHR:.3f} angstrom")
    print(f"  L from force constants = {LK*BOHR:.3f}, couplings = {Lg*BOHR:.3f} angstrom")
    print(f"  amplitude/formula: force constants {ampK:.3f}, couplings {ampg:.3f}")
    print(f"  N for exp(-Na/2L) = 1/e: {2*L/a:.2f}; = 0.01: {2*L/a*np.log(100):.1f}")
    print(f"  largest dynamical-matrix value = {cmax*HA/BOHR**2:.3f} eV/angstrom^2")
    print(f"  actual error/estimate: {ratio.min():.2f} to {ratio.max():.2f}")
    print(f"  N for rel. error 1e-3: actual {need[0]}, estimate {need[1]}")
    print(f"  N for rel. error 1e-4: actual {need[2]}, estimate {need[3]}")
print(f"plane tails at 0.1 eV, n=10..25, diff/envelope = {err_plane:.3f}")
for N, er, bo in sample:
    print(f"0.2 eV, N = {N}: relative error {er:.2e}, estimate {bo:.2e}")
print(f"L from grid errors at 0.2 eV = {L_error*BOHR:.3f} angstrom")
T300 = 300 * k_boltz / e_charge / HA
print(f"300 K: kBT = {T300*HA:.5f} eV, L = {length(T300)*BOHR:.2f} angstrom,"
      f" 2L/a = {2*length(T300)/a:.1f}")
N_gauss = 2 * vF * np.sqrt(np.log(100)) / (sigma * a)
print(f"Gaussian width 0.2 eV: N for damping 0.01 = {N_gauss:.1f}")
print("finished without a failed check")
```

It prints:

```
lattice spacing a = 3.00 angstrom; ion width = 0.30 angstrom
electrons per cell = 2; kF = 1.2993 1/angstrom
Fermi energy = 6.432 eV; hbar vF = 9.900 eV angstrom
dielectric function at 2kF = 1.2315
chi0: R-transform vs q-definition, max rel. diff = 3.4e-14
chi0: Matsubara vs real axis, diff/envelope = 1.6e-13
chi0: sinh law at 0.2 eV, R=L..4L, diff/envelope = 0.091
Gaussian smearing 0.2 eV, R = 31.8..52.9 angstrom, diff/envelope = 0.034
kBT = 0.1 eV: L = 15.757 angstrom
  L from force constants = 15.753, couplings = 15.755 angstrom
  amplitude/formula: force constants 1.008, couplings 0.999
  N for exp(-Na/2L) = 1/e: 10.50; = 0.01: 48.4
  largest dynamical-matrix value = 1.639 eV/angstrom^2
  actual error/estimate: 0.20 to 0.54
  N for rel. error 1e-3: actual 36, estimate 42
  N for rel. error 1e-4: actual 56, estimate 62
kBT = 0.2 eV: L = 7.878 angstrom
  L from force constants = 7.880, couplings = 7.884 angstrom
  amplitude/formula: force constants 1.019, couplings 1.012
  N for exp(-Na/2L) = 1/e: 5.25; = 0.01: 24.2
  largest dynamical-matrix value = 1.655 eV/angstrom^2
  actual error/estimate: 0.23 to 0.61
  N for rel. error 1e-3: actual 22, estimate 24
  N for rel. error 1e-4: actual 32, estimate 34
kBT = 0.4 eV: L = 3.939 angstrom
  L from force constants = 3.951, couplings = 3.959 angstrom
  amplitude/formula: force constants 1.074, couplings 1.044
  N for exp(-Na/2L) = 1/e: 2.63; = 0.01: 12.1
  largest dynamical-matrix value = 1.724 eV/angstrom^2
  actual error/estimate: 0.23 to 0.70
  N for rel. error 1e-3: actual 12, estimate 14
  N for rel. error 1e-4: actual 18, estimate 18
plane tails at 0.1 eV, n=10..25, diff/envelope = 0.058
0.2 eV, N = 8: relative error 1.43e-02, estimate 4.92e-02
0.2 eV, N = 16: relative error 2.60e-03, estimate 5.52e-03
0.2 eV, N = 24: relative error 4.03e-04, estimate 8.21e-04
0.2 eV, N = 32: relative error 6.47e-05, estimate 1.38e-04
L from grid errors at 0.2 eV = 7.971 angstrom
300 K: kBT = 0.02585 eV, L = 60.95 angstrom, 2L/a = 40.6
Gaussian width 0.2 eV: N for damping 0.01 = 70.8
finished without a failed check
```
